# How much a field speeds up oxygen hopping in magneto-ionic gating: a program that tests the result

```python
"""
Result under test: a field multiplies the forward hopping rate of an ion by
    A = exp(F a / (2 kT)),   F = |q| E,
when the saddle lies midway and the well and saddle positions stay fixed.
Symbols: a hop length (nm), E local field (V/nm), F force (eV/nm),
U zero-field barrier for skew = 0 (eV), kT thermal energy (eV), x position along the force.
Landscape: V = U/2 (1-cos(2 pi x/a)) + skew*U*sin(4 pi x/a) - F x.
Rates are one-way equilibrium fluxes through the saddle, found by quadrature.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq

# Inputs; those called rough are typical magnitudes, not measured results.
charge_number = 2.0
hop = 0.3
field = 0.5
temperature = 300.0
barrier = 1.0                 # rough, easy path in defective MgO
mass = 15.999 * const.atomic_mass
lattice_MgO = 0.42            # rough, nm
breakdown = 10.0              # rough, MV/cm, thin MgO film
electron_barrier = 3.0        # rough, eV
electron_mass_ratio = 0.4     # rough

k_eV = const.k / const.e
force = charge_number * field
wave = 2 * np.pi / hop


def energy(x, U, F, skew=0.0):
    return (U / 2 * (1 - np.cos(wave * x))
            + skew * U * np.sin(2 * wave * x) - F * x)


def slope(x, U, F, skew=0.0):
    return wave * (U / 2 * np.sin(wave * x)
                   + 2 * skew * U * np.cos(2 * wave * x)) - F


def stationary(U, F, skew=0.0):
    well = brentq(slope, -hop / 4, hop / 4, args=(U, F, skew), xtol=1e-14)
    saddle = brentq(slope, hop / 4, 3 * hop / 4, args=(U, F, skew), xtol=1e-14)
    return well, saddle


def barrier_numeric(U, F, skew=0.0):
    well, saddle = stationary(U, F, skew)
    return energy(saddle, U, F, skew) - energy(well, U, F, skew)


def log_rate(U, F, T, skew=0.0):
    """Logarithm of the rate (1/s) of hops towards positive x."""
    well, saddle = stationary(U, F, skew)
    x = np.linspace(saddle - hop, saddle, 20001)
    bottom = energy(well, U, F, skew)
    weight = np.exp(-(energy(x, U, F, skew) - bottom) / (k_eV * T))
    width = trapezoid(weight, x) * 1e-9
    speed = np.sqrt(const.k * T / (2 * np.pi * mass))
    return np.log(speed / width) - barrier_numeric(U, F, skew) / (k_eV * T)


kT = k_eV * temperature
lowering = force * hop / 2
exponent = lowering / kT
acceleration = np.exp(exponent)

# The size claimed in the topic.
assert abs(acceleration / 330 - 1) < 0.02

# Barrier slope equals minus the well-to-saddle distance, also when skewed.
step = 1e-3
for skew in (0.0, -0.04):
    well, saddle = stationary(barrier, 0.0, skew)
    derivative = (barrier_numeric(barrier, step, skew)
                  - barrier_numeric(barrier, -step, skew)) / (2 * step)
    assert abs(derivative + saddle - well) < 1e-6

# Closed barrier and field-dependent harmonic rate against numerical ones.
full = {}
for U in (0.5, 1.0, 2.0):
    f = force * hop / (np.pi * U)
    closed = U * (np.sqrt(1 - f**2) + f * np.arcsin(f)) - lowering
    assert abs(closed - barrier_numeric(U, force)) < 1e-10
    log_gain = log_rate(U, force, temperature) - log_rate(U, 0, temperature)
    predicted = (U - closed) / kT + 0.25 * np.log(1 - f**2)
    assert abs(log_gain - predicted) < 5e-3
    full[U] = np.exp(log_gain)

curvature_shift = (force * hop)**2 / (2 * np.pi**2 * barrier)
numeric_shift = barrier_numeric(barrier, force) - (barrier - lowering)
assert abs(numeric_shift - curvature_shift) < 1e-5

# Stiff landscape: flux rates must recover the simple exponential.
stiff_gain = log_rate(100, force, temperature) - log_rate(100, 0, temperature)
assert abs(stiff_gain - exponent) < 3e-3

# Harmonic attempt frequency; anharmonicity is of order kT/(4U), under 1 %.
omega = np.sqrt(2 * np.pi**2 * barrier * const.e / (mass * (hop * 1e-9)**2))
attempt = omega / (2 * np.pi)
rate_zero = np.exp(log_rate(barrier, 0, temperature))
rate_field = np.exp(log_rate(barrier, force, temperature))
assert abs(attempt * np.exp(-barrier / kT) / rate_zero - 1) < 0.01

# Reversing the force gives the rate of hops against it.
rate_back = np.exp(log_rate(barrier, -force, temperature))
direction_ratio = rate_field / rate_back
assert abs(np.log(direction_ratio) - force * hop / kT) < 1e-6

# Saddle nearer to the starting well.
skew = -0.04
well, saddle = stationary(barrier, 0, skew)
saddle_fraction = (saddle - well) / hop
skew_simple = np.exp(force * (saddle - well) / kT)
skew_full = np.exp(log_rate(barrier, force, temperature, skew)
                   - log_rate(barrier, 0, temperature, skew))

# Temperature effects.
hot_acceleration = np.exp(lowering / (k_eV * 350.0))
heating_gain = np.exp(log_rate(barrier, 0, temperature + 10)) / rate_zero
mimic_temperature = brentq(
    lambda T: log_rate(barrier, 0, T) - np.log(rate_field), 300, 450)


def quantum_factor(angular_frequency):
    """Harmonic well levels and parabolic-barrier transmission."""
    y = const.hbar * angular_frequency / (const.k * temperature)
    levels = np.sum(np.exp(-(np.arange(400) + 0.5) * y))
    well_part = 1 / (y * levels)
    barrier_part = quad(lambda u: np.exp(-u) / (1 + np.exp(-2*np.pi*u/y)),
                        -20, 50, points=[0], limit=200)[0]
    assert abs(well_part - 2 * np.sinh(y / 2) / y) < 1e-8
    assert abs(barrier_part - (y / 2) / np.sin(y / 2)) < 1e-6
    return well_part * barrier_part


tilt = force * hop / (np.pi * barrier)
quantum_zero = quantum_factor(omega)
quantum_field = quantum_factor(omega * (1 - tilt**2)**0.25)
quantum_change = quantum_field / quantum_zero - 1

# Electron tunnelling through a triangular barrier in a thick film.
electron_mass = electron_mass_ratio * const.m_e
tunnel_width = electron_barrier / field


def decay(x_nm):
    remaining = max(electron_barrier - field * x_nm, 0.0) * const.e
    return 2e-9 * np.sqrt(2 * electron_mass * remaining) / const.hbar


tunnel_exponent = quad(decay, 0, tunnel_width)[0]
tunnel_closed = (4 * np.sqrt(2 * electron_mass)
                 * (electron_barrier * const.e)**1.5
                 / (3 * const.hbar * const.e * field * 1e9))
assert abs(tunnel_exponent / tunnel_closed - 1) < 1e-6

rate_zero_2 = np.exp(log_rate(2.0, 0, temperature))
rate_field_2 = np.exp(log_rate(2.0, force, temperature))
year = const.year

print(f"Ion charge magnitude: {charge_number:.0f} e")
print(f"Hop length: {hop:.2f} nm")
print(f"Rough MgO lattice constant: {lattice_MgO:.2f} nm")
print(f"MgO oxygen-oxygen spacing: {lattice_MgO/np.sqrt(2):.3f} nm")
print(f"Local field: {field:.2f} V/nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.6f} eV")
print(f"Force on ion: {force:.2f} eV/nm")
print(f"Energy drop over full hop: {force*hop:.3f} eV")
print(f"Barrier lowering over half hop: {lowering:.3f} eV")
print(f"Exponent lowering/kT: {exponent:.4f}")
print(f"Simple forward acceleration: {acceleration:.1f}")
print(f"Forward/backward rate ratio: {direction_ratio:.3e}")
print(f"Assumed zero-field barrier: {barrier:.2f} eV")
print(f"Attempt frequency: {attempt:.3e} Hz")
print(f"Zero-field one-way rate: {rate_zero:.3e} 1/s")
print(f"Zero-field waiting time: {1/rate_zero:.3e} s")
print(f"Waiting time, simple acceleration: {1/(rate_zero*acceleration):.1f} s")
print(f"Waiting time, smooth landscape: {1/rate_field:.1f} s")
print(f"Tilt parameter f: {tilt:.4f}")
print(f"Barrier correction, leading formula: {curvature_shift:.5f} eV")
print(f"Barrier correction, numerical: {numeric_shift:.5f} eV")
for U, gain in full.items():
    print(f"Smooth-landscape acceleration, U={U:.1f} eV: {gain:.1f}")
print(f"Stiff-landscape acceleration, U=100 eV: {np.exp(stiff_gain):.1f}")
print(f"Waiting time, U=2 eV, no field: {1/rate_zero_2/year:.2e} years")
print(f"Waiting time, U=2 eV, with field: {1/rate_field_2/year:.2e} years")
print(f"Skewed case, saddle distance/hop: {saddle_fraction:.3f}")
print(f"Skewed case, simple acceleration: {skew_simple:.1f}")
print(f"Skewed case, smooth acceleration: {skew_full:.1f}")
print(f"Acceleration, charge or field 10% less: {np.exp(0.9*exponent):.1f}")
print(f"Simple acceleration at 350 K: {hot_acceleration:.1f}")
print(f"Zero-field rate gain from 10 K heating: {heating_gain:.2f}")
print(f"Temperature giving the same forward rate without field: {mimic_temperature:.1f} K")
print(f"Quantum factor on zero-field rate: {quantum_zero:.4f}")
print(f"Quantum change of acceleration: {100*quantum_change:.3f} %")
print(f"Local field in film units: {field*10:.1f} MV/cm")
print(f"Rough MgO film breakdown field: {breakdown:.0f} MV/cm")
print(f"Local field/breakdown field: {field*10/breakdown:.2f}")
print(f"Rough electron barrier: {electron_barrier:.1f} eV")
print(f"Rough electron mass: {electron_mass_ratio:.1f} m_e")
print(f"Electron tunnelling width: {tunnel_width:.1f} nm")
print(f"Electron tunnelling exponent: {tunnel_exponent:.2f}")
print(f"Electron tunnelling probability: {np.exp(-tunnel_exponent):.2e}")
print("all assertions hold")
```

Output:

```
Ion charge magnitude: 2 e
Hop length: 0.30 nm
Rough MgO lattice constant: 0.42 nm
MgO oxygen-oxygen spacing: 0.297 nm
Local field: 0.50 V/nm
Temperature: 300 K
Thermal energy kT: 0.025852 eV
Force on ion: 1.00 eV/nm
Energy drop over full hop: 0.300 eV
Barrier lowering over half hop: 0.150 eV
Exponent lowering/kT: 5.8023
Simple forward acceleration: 331.0
Forward/backward rate ratio: 1.096e+05
Assumed zero-field barrier: 1.00 eV
Attempt frequency: 5.788e+12 Hz
Zero-field one-way rate: 9.129e-05 1/s
Zero-field waiting time: 1.095e+04 s
Waiting time, simple acceleration: 33.1 s
Waiting time, smooth landscape: 39.6 s
Tilt parameter f: 0.0955
Barrier correction, leading formula: 0.00456 eV
Barrier correction, numerical: 0.00456 eV
Smooth-landscape acceleration, U=0.5 eV: 229.9
Smooth-landscape acceleration, U=1.0 eV: 276.8
Smooth-landscape acceleration, U=2.0 eV: 302.9
Stiff-landscape acceleration, U=100 eV: 330.5
Waiting time, U=2 eV, no field: 1.54e+13 years
Waiting time, U=2 eV, with field: 5.09e+10 years
Skewed case, saddle distance/hop: 0.451
Skewed case, simple acceleration: 188.0
Skewed case, smooth acceleration: 162.7
Acceleration, charge or field 10% less: 185.3
Simple acceleration at 350 K: 144.5
Zero-field rate gain from 10 K heating: 3.48
Temperature giving the same forward rate without field: 351.0 K
Quantum factor on zero-field rate: 1.0741
Quantum change of acceleration: -0.033 %
Local field in film units: 5.0 MV/cm
Rough MgO film breakdown field: 10 MV/cm
Local field/breakdown field: 0.50
Rough electron barrier: 3.0 eV
Rough electron mass: 0.4 m_e
Electron tunnelling width: 6.0 nm
Electron tunnelling exponent: 44.90
Electron tunnelling probability: 3.17e-20
all assertions hold
```
